# Appendix: Void nucleation at grain faces, edges and corners from two, three and four points

## A1. Premises and result

A void forms in a polycrystalline copper line under hydrostatic tension $\sigma$. The model rests on these premises.

- The void is empty. Its surface energy $\gamma_s$ and the grain-boundary energy $\gamma_b$ are isotropic, and all boundaries have the same $\gamma_b$.
- Boundaries are flat. Three of them meet along a grain edge at angles $2\pi/3$, and four grains meet at a corner with the symmetry of a regular tetrahedron.
- Atoms taken from the void are inserted into grain boundaries, where the tension does work $\sigma$ per unit volume. The tension stays fixed while the void forms, and no other elastic energy is counted.

With $V$ the void volume, $A_s$ its surface area and $A_b$ the boundary area it removes, the free energy of formation is

$$G=-\sigma V+\gamma_sA_s-\gamma_bA_b .$$

Let $t$ be the angle, measured inside the void, between the void surface and the grain boundary. Force balance where the boundary ends on the void gives

$$c\equiv\cos t=\frac{\gamma_b}{2\gamma_s}.$$

The Clemm–Fisher result states that the barrier $W^*$, divided by the barrier $W^*_{\rm hom}$ of a spherical void inside a grain, equals the volume ratio

$$f=\frac{W^*}{W^*_{\rm hom}}=\frac{V^*}{4\pi r^{*3}/3},$$

and that $f$ vanishes at $c=1$ on a face, $c=\sqrt3/2$ on an edge and $c=\sqrt{2/3}$ at a corner. The smallest model that shows this consists of two, three or four points. It is solved below for $\gamma_b=\gamma_s$ and then compared with the formulas for general $t$.

## A2. The void as an intersection of balls

A stationary void has the same curvature on all its surfaces, so the surface facing grain $i$ is part of a sphere of radius $r$ with centre $\mathbf p_i$. This sphere meets each boundary of grain $i$ at the inside angle $t<\pi/2$. Its centre therefore lies beyond that boundary, at distance $rc$ from it. The centres belonging to two neighbouring grains are mirror images in their common boundary, and their separation is $2rc$.

A void touching $n$ grains is thus described by $n$ points with equal mutual distances $2rc$:

- face, $n=2$: a pair;
- edge, $n=3$: an equilateral triangle;
- corner, $n=4$: a regular tetrahedron.

A point of the void in grain $i$ is at least as far from $\mathbf p_i$ as from any other centre. If it lies in ball $i$, it lies in all the balls. The void is the intersection of the $n$ balls.

**Thresholds.** Take the centroid of the centres as origin and let $D$ be its distance from each centre. Summing squared distances over pairs gives

$$\frac{n(n-1)}2(2rc)^2=n^2D^2,\qquad D^2=\frac{2(n-1)}{n}\,r^2c^2 .$$

For any point $\mathbf y$, the mean of $|\mathbf y-\mathbf p_i|^2$ over the centres is $|\mathbf y|^2+D^2$. If $D\ge r$, no point lies in the interior of all balls. If $D<r$, the centroid does. The void therefore shrinks to nothing at $D=r$, which is

$$c_n=\sqrt{\frac{n}{2(n-1)}}:\qquad c_2=1,\quad c_3=\frac{\sqrt3}{2},\quad c_4=\sqrt{\frac23}.$$

In numbers, $c_3$ is 0.8660 and $c_4$ is 0.8165.

**Order of the sites.** At equal $c$ and $r$, going from $n$ to $n+1$ adds one more ball to the intersection. The volume cannot increase, so $f_4\le f_3\le f_2$. At $c=0$ all centres coincide and $f_n=1$.

## A3. Why the barrier follows the volume

Let $V_i$ be the part of the void in grain $i$, bounded by its spherical piece of area $A_i$ and by flat pieces of areas $A_{ij}$. Apply the divergence theorem to $\mathbf x-\mathbf p_i$. On the spherical piece the outward normal component is $r$. On each flat piece the outward normal points towards the side of $\mathbf p_i$, and the component is $-rc$. Hence

$$V_i=\frac r3\Big(A_i-c\sum_jA_{ij}\Big).$$

In the sum over grains each flat piece is counted twice:

$$V=\frac r3\,(A_s-2cA_b)=\frac{r}{3\gamma_s}\left(\gamma_sA_s-\gamma_bA_b\right). \tag{1}$$

Write $V=vr^3$, where $v$ depends on $n$ and $c$. Equation (1) turns the free energy into

$$G(r)=v\left(3\gamma_sr^2-\sigma r^3\right).$$

Its maximum for $r>0$ is at

$$r^*=\frac{2\gamma_s}{\sigma},\qquad W^*=\frac{4\gamma_s^3}{\sigma^2}\,v=\frac{\sigma V^*}{2}.$$

A sphere inside a grain has $A_b=0$ and $v=4\pi/3$, obeys the same $G(r)$ and has the same $r^*$. Therefore

$$W^*_{\rm hom}=\frac{16\pi\gamma_s^3}{3\sigma^2},\qquad f=\frac{3v}{4\pi}. \tag{2}$$

The barrier problem has become the problem of finding the volume common to $n$ balls.

## A4. The model with equal energies

Set $\gamma_b=\gamma_s$, an assumed ratio that defines the model. Then $c=1/2$, $t=\pi/3$, and the centres are one radius apart. Lengths are measured in units of $r$ up to the end of section A5. Equation (1) becomes

$$v=\frac{A_s-A_b}{3}.$$

One angle suffices for all results:

$$\tau=\arcsin\frac1{\sqrt3},\qquad\cos2\tau=\frac13 .$$

Its value is 0.61548 rad.

### Area of a spherical piece

Two spheres meet in a circle of radius $s=\sqrt{1-c^2}=\sqrt3/2$, whose plane lies at distance $c=1/2$ from either centre. On the unit sphere this circle has geodesic curvature $c/s$ towards the piece. An arc of central angle $\omega$ has length $s\omega$ and contributes $c\,\omega$ to the integrated geodesic curvature.

At a vertex three spheres meet. Let $\mathbf u$ be the unit vector from $\mathbf p_i$ to the vertex, and let $\mathbf e_j,\mathbf e_k$ be the unit vectors from $\mathbf p_i$ to the other two centres. Then $\mathbf e_j\cdot\mathbf e_k=1/2$ and $\mathbf u\cdot\mathbf e_j=\mathbf u\cdot\mathbf e_k=c$. The inward normals of the two arcs, taken within the sphere, are along $\mathbf e_j-c\mathbf u$ and $\mathbf e_k-c\mathbf u$. The exterior angle $\eta$ is the angle between them:

$$\cos\eta=\frac{1/2-c^2}{1-c^2}=\frac13,\qquad \eta=2\tau .$$

The Gauss–Bonnet theorem for a simply connected piece of the unit sphere then reads

$$A_i=2\pi-\sum_{\rm vertices}\eta-c\sum_{\rm arcs}\omega. \tag{3}$$

### Face

Each of the two pieces is a cap with one closed arc, $\omega=2\pi$, and no vertex. Its area is $\pi$, so $A_s=2\pi$. The removed boundary is a disc of area $\pi s^2=3\pi/4$. Hence

$$v_2=\frac13\left(2\pi-\frac{3\pi}4\right)=\frac{5\pi}{12},\qquad f_2=\frac5{16}.$$

### Edge

The removed boundary consists of three equal flat pieces. Each is the part of a disc of radius $s$ cut off by the triple line, which passes at distance $d=c/\sqrt3$ from the disc centre. The half-angle $\psi$ of this segment obeys $\cos\psi=d/s=1/3$, so $\psi=2\tau$. The segment area is $s^2\psi-d\sqrt{s^2-d^2}$, which gives

$$A_b=3\left(\frac34\cdot2\tau-\frac{\sqrt2}6\right)=\frac92\tau-\frac{\sqrt2}2 .$$

Each spherical piece has two vertices and two arcs with $\omega=2\psi=4\tau$. Equation (3) gives $A_s=3(2\pi-8\tau)$, and

$$v_3=2\pi-\frac{19}2\tau+\frac{\sqrt2}6 .$$

### Corner

There are six flat pieces. Each lies in a disc of radius $s$ centred at the midpoint $M$ of two centres and is bounded by two triple lines that start at the centroid $O$. In the regular tetrahedron of edge $2c$, the distance $OM$ is $c/\sqrt2$. The triple lines point from $O$ to the other two centres and make the angle $\alpha$ with the line from $M$ through $O$, where $\cos\alpha=1/\sqrt3$ and hence $\alpha=\pi/2-\tau$.

Let a triple line leave the disc at $P$, and let $\varphi$ be the angle at $M$ between $MO$ and $MP$. The exterior angle of the triangle $MOP$ at $O$ is $\alpha$. The distance of $M$ from the triple line is $(c/\sqrt2)\sin\alpha=c/\sqrt3$. Thus

$$\varphi=\alpha-\arcsin\frac{c}{\sqrt3\,s}=\left(\frac\pi2-\tau\right)-\left(\frac\pi2-2\tau\right)=\tau .$$

Each flat piece is a sector less two triangles, with area $s^2\varphi-(c/\sqrt2)\,s\sin\varphi$. The six together give

$$A_b=6\left(\frac34\tau-\frac{\sqrt2}8\right)=\frac92\tau-\frac{3\sqrt2}4 .$$

Each spherical piece has three vertices and three arcs with $\omega=2\varphi=2\tau$. Equation (3) gives $A_s=4(2\pi-9\tau)$, and

$$v_4=\frac{8\pi}3-\frac{27}2\tau+\frac{\sqrt2}4 .$$

### Values

| site | $A_s$ | $A_b$ | $v$ | $f$ |
|---|---|---|---|---|
| face | 6.283 | 2.356 | 1.309 | 0.3125 |
| edge | 4.078 | 2.063 | 0.6718 | 0.1604 |
| corner | 2.975 | 1.709 | 0.4222 | 0.1008 |

## A5. Comparison with the general statement

For general $c<c_n$ the construction is unchanged, and the angles become functions of $t$:

$$s=\sin t,\qquad \eta=2\arcsin\frac1{2\sin t},\qquad \psi=\arccos\frac{\cot t}{\sqrt3},\qquad \varphi=\psi-\tau .$$

The expression for $\eta$ agrees with that of section A4, because $\cos\eta=1-2\sin^2(\eta/2)=1-1/(2\sin^2t)$. Put $q=\sqrt{4\sin^2t-1}$.

**Face.** With $A_s=4\pi(1-c)$ and $A_b=\pi(1-c^2)$, equations (1) and (2) give

$$f_2=\frac{2-3\cos t+\cos^3t}2 .$$

**Edge.** The areas are

$$A_s=3(2\pi-2\eta-4c\psi),\qquad A_b=3\psi s^2-cq .$$

The terms in $\psi$ combine through $2+s^2=3-c^2$, and

$$f_3=\frac3{2\pi}\left[\pi-2\arcsin\frac1{2\sin t}+\frac{\cos^2t}3\sqrt{4\sin^2t-1}-\arccos\!\left(\frac{\cot t}{\sqrt3}\right)\cos t\,(3-\cos^2t)\right].$$

**Corner.** Here $s\sin\varphi=(\sqrt2\,q-c)/3$, so that

$$A_s=4(2\pi-3\eta-6c\varphi),\qquad A_b=6\varphi s^2-2cq+\sqrt2\,c^2,$$

$$f_4=2-\frac{3\eta}\pi-\frac{3c(3-c^2)(\psi-\tau)}\pi+\frac{c^2q}\pi-\frac{c^3}{\sqrt2\,\pi}.$$

At $c=1/2$ one has $q=\sqrt2$, $\eta=\psi=2\tau$ and $\varphi=\tau$, and the three formulas reduce to the results of the model. Other angles give:

| $\cos t$ | $f_2$ (face) | $f_3$ (edge) | $f_4$ (corner) |
|---|---|---|---|
| 0.25 | 0.633 | 0.500 | 0.428 |
| 0.50 | 0.312 | 0.160 | 0.101 |
| 0.75 | 0.0859 | 0.0110 | 0.00146 |

The formulas also reproduce the thresholds. On an edge at $c=\sqrt3/2$, $\sin t=1/2$, so $q=0$, $\psi=0$ and $\eta=\pi$, and the bracket in $f_3$ is zero. At a corner with $c=\sqrt{2/3}$, $\psi=\tau$, $\eta=2\pi/3$ and $q=1/\sqrt3$. The first two terms of $f_4$ cancel, the third is zero, and the last two cancel.

**Slope of the barrier.** The critical void is a stationary point of $G$. At fixed $\sigma$ and $\gamma_s$, the change of $W^*$ with $\gamma_b$ therefore comes from the explicit term $-\gamma_bA_b$. With $A_b$ still in units of $r^{*2}$,

$$\frac{\partial W^*}{\partial\gamma_b}=-A_b\,r^{*2},\qquad\text{or}\qquad\frac{dv}{dc}=-2A_b .$$

The volumes and areas above satisfy this relation. Since $A_b>0$ below the threshold, each barrier falls steadily as $\gamma_b/\gamma_s$ rises.

## A6. Barriers in a model copper line

Consider a copper line clamped in a rigid surround that does not expand. It is free of stress at a temperature higher by an assumed 150 K than its final temperature, an assumed 300 K. Cooling leaves an elastic strain $\alpha_L\Delta T$ in every direction, where $\alpha_L$ is the linear expansion coefficient. In linear elasticity an isotropic strain of a cubic crystal produces an isotropic stress, so grains of any orientation carry the same tension

$$\sigma=(C_{11}+2C_{12})\,\alpha_L\,\Delta T .$$

The compiled values are $C_{11}$ = 168.3 GPa and $C_{12}$ = 121.2 GPa (D. N. Blaschke) and $\alpha_L$ = 16.5 ppm/K (Kaye and Laby Online, NPL). The model keeps them constant over the temperature interval. The tension is then 1020 MPa.

With an assumed surface energy of 1.5 J/m² the critical radius is 2.95 nm, the same at every site. For $\gamma_b=\gamma_s$ the barriers are:

| site | $W^*$ (eV) | $W^*/k_BT$ |
|---|---|---|
| grain interior | 342 | 1.32 × 10⁴ |
| face | 107 | 4130 |
| edge | 54.8 | 2120 |
| corner | 34.4 | 1330 |

At fixed $\gamma_s$ the barrier varies as $f/\sigma^2$. A given barrier height is therefore reached at a tension smaller by the factor $\sqrt f$ than in the grain interior. In the equal-energy model this factor is 0.559 on a face, 0.400 on an edge and 0.317 at a corner.

The boundary energy can be varied instead, with $\sigma$ and $\gamma_s$ held at the values above. Let nucleation be counted as possible when $W^*\le$ 60 $k_BT$, an assumed criterion. Solving $f_4(c)\,W^*_{\rm hom}=$ 60 $k_BT$ gives $\gamma_b/\gamma_s$ = 1.43. The corner barrier vanishes at $\gamma_b/\gamma_s=2\sqrt{2/3}$, which is 1.63. Because $f_4$ decreases with $c$, corners of this model line meet the criterion throughout the interval between these two ratios.